**Impulse approximation and closed Compton profiles**

**Premises and conventions**

An electron of mass m is in a normalised eigenstate |i⟩, with energy E_i, of the Hamiltonian

H = p̂²/2m + V(r).

The potential V is real and local: a Coulomb potential, a bounded function, or a sum of the two. A fast electron or an X-ray photon transfers the momentum ħq and the energy ħω to this electron. The z axis points along q, so q·p̂ = q p̂z. The motion is non-relativistic, and the probe acts to first order through the operator e^{iq·r}. The dynamic structure factor per electron and per unit energy is then

S(q,ω) = Σ_f |⟨f|e^{iq·r}|i⟩|² δ(ħω − E_f + E_i).   (1)

The sum runs over the complete set of eigenstates of H, including f = i, and stands for an integral where the spectrum is continuous. Completeness gives ∫S d(ħω) = 1.

Let n(p) be the momentum density of |i⟩, normalised to ∫n d³p = 1. The Compton profile is

J(pz) = ∬ n(p) dpx dpy, with ∫J dpz = 1.   (2)

**Step 1: from final states to time**

The delta function has the representation

δ(ħω − E_f + E_i) = (1/2πħ) ∫dt e^{i(ħω − E_f + E_i)t/ħ}.

In (1) the factors with E_f and E_i become exponentials of H acting on |f⟩ and |i⟩, and completeness removes the sum:

S = (1/2πħ) ∫dt e^{iωt} ⟨i| e^{−iq·r} e^{−iHt/ħ} e^{iq·r} e^{iHt/ħ} |i⟩.   (3)

The operator e^{iq·r} shifts momentum, e^{−iq·r} p̂ e^{iq·r} = p̂ + ħq, and commutes with V. Hence

e^{−iq·r} H e^{iq·r} = H + ħq p̂z/m + E_R, where E_R = ħ²q²/2m   (4)

is the recoil energy. Inserting (4) in (3) gives

S = (1/2πħ) ∫dt e^{i(ω − E_R/ħ)t} ⟨i| e^{−i(H + ħq p̂z/m)t/ħ} e^{iHt/ħ} |i⟩.   (5)

**Step 2: the natural variables**

Define pz through the energy transfer, and replace the time by a length s:

ħω = ħ²q²/2m + ħq pz/m,  s = ħqt/m.   (6)

Then (ω − E_R/ħ)t = pz s/ħ and dt = (m/ħq) ds. With τ = ms/(ħ²q), equation (5) becomes

S(q,ω) = (m/ħq) J_q(pz),   (7)

J_q(pz) = (1/2πħ) ∫ds e^{ipz s/ħ} C_q(s),

C_q(s) = ⟨i| exp[−i(p̂z s/ħ + τH)] exp(iτH) |i⟩.   (8)

No term has been dropped so far. J_q is non-negative by (1) and has unit weight because C_q(0) = 1. It is therefore a probability distribution of pz, and C_q is its characteristic function.

**Step 3: the impulse limit**

Let q → ∞ at fixed s, so that τ → 0. Two things happen in (8).

First, exp(iτH)|i⟩ = e^{iτE_i}|i⟩ tends to |i⟩.

Second, the generator p̂z s/ħ + τH tends to p̂z s/ħ on smooth functions of compact support. For the stated potentials these functions form a common core of all the operators involved, by the Kato–Rellich theorem. The Trotter–Kato theorem then gives strong convergence of the exponentials. Therefore

C_q(s) → ⟨i| e^{−ip̂z s/ħ} |i⟩ = ∫n(p) e^{−ipz s/ħ} d³p = ∫J(pz) e^{−ipz s/ħ} dpz.   (9)

The right-hand side is the characteristic function of J. By Lévy's continuity theorem J_q converges to J as a distribution, which means that its weight in any fixed interval of pz converges. Replacing J_q by its limit in (7) yields the impulse approximation

S(q,ω) = (m/ħq) J(pz), with pz from (6).   (10)

The condition on the recoil energy follows from an estimate of the dropped operator τH. Let E_B be the binding energy and p₀ = √(2mE_B) the corresponding momentum scale. A profile of width p₀ has a characteristic function that varies over s ≈ ħ/p₀. With H of order E_B, the dropped term is of order

η = mE_B/(ħq p₀) = p₀/(2ħq) = ½ √(E_B/E_R).   (11)

It is small when E_R ≫ E_B.

For a free electron, V = 0, no limit is needed. Energy conservation alone gives ħω = |p + ħq|²/2m − p²/2m = E_R + ħq pz/m, which is (6) at every q.

**Step 4: isotropic momentum densities**

If n depends on p = |p| alone, use polar coordinates in the plane at fixed pz. From p² = pz² + p⊥² follows p⊥ dp⊥ = p dp, and (2) becomes

J(pz) = 2π ∫ p n(p) dp, from p = |pz| to ∞.   (12)

*Free electrons.* A filled Fermi sphere of radius pF has n = 3/(4πpF³) for p < pF and zero outside. For |pz| ≤ pF,

J_F(pz) = [3/(2pF³)] ∫ p dp, from |pz| to pF,
J_F(pz) = 3(pF² − pz²)/(4pF³),   (13)

and J_F = 0 for |pz| > pF. The slope inside is −3pz/(2pF³). As pz rises through pF, the slope jumps from −3/(2pF²) to zero. This is the cusp; its mirror image lies at −pF.

*Hydrogenic 1s electrons.* In atomic units (ħ = m = 1, lengths in a₀, momenta in ħ/a₀) the orbital is ψ = √(Z³/π) e^{−Zr}. Integrating its Fourier transform over angles leaves

φ(p) = (2π)^(−3/2) (4π/p) √(Z³/π) ∫ r e^{−Zr} sin(pr) dr, from 0 to ∞.

The radial integral equals 2Zp/(Z² + p²)², so that

n(p) = |φ(p)|² = 8Z⁵/[π²(Z² + p²)⁴].   (14)

In (12) the integral of p/(Z² + p²)⁴ from |pz| to ∞ is 1/[6(Z² + pz²)³]. Hence

J_1s(pz) = 8Z⁵/[3π(Z² + pz²)³].   (15)

**Step 5: kinetic energy from the profile**

For an isotropic density ⟨px²⟩ = ⟨py²⟩ = ⟨pz²⟩, so ⟨p²⟩ = 3⟨pz²⟩. The mean kinetic energy per electron is

⟨T⟩ = (3/2m) ∫pz² J(pz) dpz, over all real pz,   (16)

and in atomic units the prefactor is 3/2. For (13) the integral is pF²/5, which gives ⟨T⟩ = 3pF²/(10m), three fifths of the Fermi energy pF²/2m. For (15) it is Z²/3, which gives ⟨T⟩ = Z²/2, in agreement with the virial theorem for the hydrogenic ground state.

**Step 6: a model of lithium metal and its cusp**

The model assigns the three electrons of each lithium atom as follows: two occupy a hydrogenic 1s orbital with effective charge Z, and one belongs to a free-electron Fermi sphere. The electrons are independent and their profiles add:

J_tot(pz) = 2J_1s(pz) + J_F(pz), with ∫J_tot dpz = 3.   (17)

The exclusion principle forbids transitions into occupied orbitals, which (1) includes. Their weight is treated as follows.

- Within the Fermi sphere there are none if ħq > 2pF, because two points of the sphere are at most 2pF apart.
- Transitions between the 1s orbital and the sphere, in either direction, sample n_1s at momenta of magnitude at least ħq − pF. Their weight tends to zero as q → ∞.
- The 1s to 1s term is the squared Fourier transform of an integrable density, which tends to zero by the Riemann–Lebesgue lemma.

These terms are dropped together with the other corrections to the impulse limit.

J_1s has continuous derivatives of every order, so the kinks of J_tot come from J_F and lie at pz = ±pF. By (6) they appear at the energy transfers E_R ± ħq pF/m. Their separation Δ therefore determines the Fermi momentum:

pF = mΔ/(2ħq).   (18)

A common shift of the energy scale cancels in Δ.

The Fermi momentum fixes the density of the conduction electrons. With two spin states per phase-space cell (2πħ)³,

n_c = 2 (4π/3) pF³/(2πħ)³ = pF³/(3π²ħ³).   (19)

With one conduction electron per atom, the volume per atom is 1/n_c.

**Numerical illustration**

Take a momentum transfer with q = 20 Å⁻¹ and a made-up reading Δ = 340 eV for the separation of the two cusps. The effective charge of the core is assumed to be Z = 2.7. The results below are those of the model.

The recoil energy is E_R = 1520 eV, and the hydrogenic binding energy Z²/2 (in hartree) corresponds to 99.2 eV. Equation (11) gives η = 0.13 for the core.

Equation (18) gives

pF/ħ = 1.12 Å⁻¹, or pF = 0.590 in atomic units.

The condition ħq > 2pF is met. From (19) the conduction-electron density is n_c = 4.69 × 10²² cm⁻³, and the volume per atom is 21.3 Å³. The Fermi energy is 4.74 eV, and by (16) the mean kinetic energy of a conduction electron is 2.84 eV.

The profile of the model follows from (13), (15) and (17), in atomic units:

- Peak height: J_tot(0) = 16/(3πZ) + 3/(4pF) = 1.90.
- Slope just below pF: −4.56.
- Slope just above pF, from the core alone: −0.253.

The change of slope at the cusp is 3/(2pF²) = 4.30. It marks the Fermi momentum pF = 0.590 ħ/a₀ on top of the smooth core profile.